# Scale Length of a Fully Gated Rectangular Wire

## The situation

In a short transistor that is switched off, the gate must hold up a potential barrier between source and drain. Both contacts disturb the potential inside the channel. If their disturbances overlap in the middle, the barrier falls and current leaks.

A gate on the surface screens the disturbance, which therefore dies away along the channel over some length $\lambda$. Consider a flat semiconductor sheet with a gate on its two faces, and then a wire with a gate on all four. How much shorter is $\lambda$ in the wire?

## Model and conventions

The cross-section occupies $0<x<W$ and $0<y<H$; the channel runs from the source at $z=0$ to the drain at $z=L$. I assume that

- the semiconductor has a uniform, isotropic permittivity $\varepsilon_s$;
- the transistor is below threshold, so that mobile charge is negligible in the channel;
- any fixed charge density $\rho(x,y)$ does not vary along $z$;
- the insulator is electrically negligible, so that the gate fixes the potential on the semiconductor surface itself.

The scale length $\lambda$ is the distance over which the disturbance falls by a factor $e$. Other conventions include a constant factor such as $\pi$ or 2; ratios of scale lengths do not depend on it.

The potential $\psi$ obeys Poisson's equation, $\nabla^2\psi=-\rho/\varepsilon_s$. Write
$$
\psi(x,y,z)=\psi_0(x,y)+\phi(x,y,z),
$$
where $\psi_0$ is the potential of a very long channel. It satisfies
$$
\frac{\partial^2\psi_0}{\partial x^2}+\frac{\partial^2\psi_0}{\partial y^2}=-\frac{\rho}{\varepsilon_s}
$$
and has the gate-imposed value on the surface. Subtracting this equation from Poisson's leaves
$$
\nabla^2\phi=0,\qquad \phi=0\ \text{on every gated face}.
$$
The fixed charge and the gate voltage are contained in $\psi_0$. The remainder $\phi$ is the disturbance due to the contacts.

## The sheet

Let the sheet have thickness $W$, gates at $x=0$ and $x=W$, and no variation along $y$. Expand $\phi$ at each $z$ in sines that vanish on the gates. The coefficient of the $m$th sine is
$$
f_m(z)=\frac{2}{W}\int_0^W\phi\,\sin(ax)\,dx,\qquad a=\frac{m\pi}{W}.
$$
Differentiate twice with respect to $z$ and use $\partial^2\phi/\partial z^2=-\partial^2\phi/\partial x^2$:
$$
f_m''=-\frac{2}{W}\int_0^W\frac{\partial^2\phi}{\partial x^2}\sin(ax)\,dx .
$$
Two integrations by parts give
$$
\int_0^W\frac{\partial^2\phi}{\partial x^2}\sin(ax)\,dx
=\left[\frac{\partial\phi}{\partial x}\sin(ax)-a\phi\cos(ax)\right]_0^W
-a^2\int_0^W\phi\sin(ax)\,dx .
$$
The bracket is zero because both the sine and $\phi$ vanish at the gates. The two minus signs combine, and
$$
f_m''=a^2f_m .
$$
The solutions are $e^{\pm az}$. The slowest decay belongs to $m=1$, for which $a=\pi/W$. Hence
$$
\lambda_W=\frac{W}{\pi},\qquad \frac1{\lambda_W^2}=\left(\frac{\pi}{W}\right)^2 .
$$
A sheet of thickness $H$ likewise has $\lambda_H=H/\pi$.

## The wire

Now all four faces are gated. Use a sine in each direction:
$$
f_{mn}(z)=\frac{4}{WH}\int_0^W\!\!\int_0^H\phi\,\sin(ax)\sin(by)\,dy\,dx,
\qquad b=\frac{n\pi}{H}.
$$
Laplace's equation gives $\partial^2\phi/\partial z^2=-\partial^2\phi/\partial x^2-\partial^2\phi/\partial y^2$. The integration by parts above turns the first term into $+a^2f_{mn}$. The same operation in $y$ turns the second into $+b^2f_{mn}$. Therefore
$$
f_{mn}''=(a^2+b^2)f_{mn}=\frac{f_{mn}}{\lambda_{mn}^2},\qquad
\frac1{\lambda_{mn}^2}=\left(\frac{m\pi}{W}\right)^2+\left(\frac{n\pi}{H}\right)^2 .
$$
The slowest decay has $m=n=1$. Its scale length $\lambda$ satisfies
$$
\boxed{\frac1{\lambda^2}=\frac{\pi^2}{W^2}+\frac{\pi^2}{H^2}
=\frac1{\lambda_W^2}+\frac1{\lambda_H^2}}
$$
For a square, $H=W$, so $1/\lambda^2=2/\lambda_W^2$ and
$$
\lambda=\frac{\lambda_W}{\sqrt2}=\frac{W}{\pi\sqrt2}.
$$

Inverse squares appear because Laplace's equation balances curvatures, and a curvature is a potential divided by a squared length. Each pair of gates forces the potential to bend across the wire. The axial curvature must balance the sum of the two transverse curvatures.

The boxed $\lambda$ describes the final decay, far from the contact. It requires $f_{11}\ne0$, which holds when the disturbance at the contact has one sign over the cross-section, since $\sin(\pi x/W)\sin(\pi y/H)$ is positive inside it.

## Flat wires and fixed area

For a wire much wider than it is thick, $H\gg W$,
$$
\lambda=\frac{\lambda_W}{\sqrt{1+W^2/H^2}}\simeq
\lambda_W\left(1-\frac{W^2}{2H^2}\right).
$$
The side gates then matter little, and the sheet result returns.

The square has the shorter $\lambda$ when the comparison holds the thickness fixed. At fixed cross-sectional area the conclusion is different. From $(1/W-1/H)^2\ge0$ it follows that
$$
\frac1{W^2}+\frac1{H^2}\ge\frac{2}{WH},
$$
with equality at $W=H$. Among rectangles of equal area, the square therefore has the longest scale length. Flattening the wire brings two of the gates closer together, and this outweighs the retreat of the other two.

## A channel with two ends

To find how far the barrier falls, the size of the disturbance is needed as well as its decay. Take an uncharged channel, so that $\psi_0$ is constant and equal to the surface potential. Let the end faces be equipotentials at $V_s$ and $V_d$ above that value.

The sine coefficient of a constant 1 is, in one direction,
$$
\frac2W\int_0^W\sin\frac{m\pi x}{W}\,dx=\frac{2}{m\pi}\left[1-\cos(m\pi)\right],
$$
which is $4/(m\pi)$ for odd $m$ and zero for even $m$. On the axis the $m=1$ sine equals 1. The lowest mode thus has the axis amplitude
$$
A=\frac4\pi\ \text{(sheet)},\qquad A=\left(\frac4\pi\right)^2\ \text{(wire)}.
$$
The solution of $f''=f/\lambda^2$ with the required end values gives, on the axis,
$$
\phi\simeq A\,\frac{V_s\sinh[(L-z)/\lambda]+V_d\sinh(z/\lambda)}{\sinh(L/\lambda)} .
$$
For $L\gg\lambda$, and several $\lambda$ from either end, each $\sinh u$ may be replaced by $e^u/2$:
$$
\phi\simeq A\left[V_se^{-z/\lambda}+V_de^{-(L-z)/\lambda}\right].
$$
The derivative vanishes where the two terms are equal. Their product is $V_sV_de^{-L/\lambda}$ at every $z$, so at that point each equals $\sqrt{V_sV_d}\,e^{-L/2\lambda}$. The lowest axis potential is
$$
\phi_{\min}\simeq2A\sqrt{V_sV_d}\,e^{-L/2\lambda},\qquad
z_{\min}=\frac L2-\frac\lambda2\ln\frac{V_d}{V_s}.
$$
An electron has energy $-e\psi$, so this point is the top of its barrier along the axis, and $\phi_{\min}$ is the amount by which the contacts have lowered it.

If a rise $\delta$ is permitted, solving for $L$ gives
$$
L=2\lambda\ln\frac{2A\sqrt{V_sV_d}}{\delta}.
$$
The wire has the smaller $\lambda$ but the larger $A$. At equal $V_s$, $V_d$ and $\delta$, its gate can therefore be shortened by somewhat less than the factor $\sqrt2$.

## Example: an InP wire

Take a square wire with 20 nm sides, a 50 nm gate, $V_s=0.40$ V and $V_d=0.70$ V. For comparison, take a sheet 20 nm thick and a wire of 30 nm by 20 nm. The scale lengths are
$$
\lambda_{20}=\frac{20}{\pi}=6.37\ \text{nm},\qquad
\lambda_{\rm square}=\frac{6.37}{\sqrt2}=4.50\ \text{nm}.
$$
For the unequal wire, in nm$^{-2}$,
$$
\frac1{\lambda^2}=0.02467+0.01097=0.03564,\qquad \lambda=5.30\ \text{nm}.
$$

These values were tested against a direct numerical solution of Laplace's equation, with 20 intervals across each side and 1 nm steps along a 70 nm channel. One end was held at 1 V and the other at zero, and the decay was read between 30 and 40 nm. The square gave 4.516 nm, the unequal wire 5.317 nm and the 20 nm sheet 6.379 nm, all within 0.4% of the formulas. The ratio of sheet to square was 1.413.

For the axis potential, $\sqrt{V_sV_d}=0.529$ V, and
$$
\begin{aligned}
\text{sheet:}\quad&2(1.273)(0.529)\,e^{-50/12.73}\ \text{V}=26.5\ \text{mV},\\
\text{square:}\quad&2(1.621)(0.529)\,e^{-50/9.00}\ \text{V}=6.6\ \text{mV}.
\end{aligned}
$$
A factor of 1.41 in $\lambda$ has become a factor of 4 in the disturbance, because $\lambda$ stands in an exponent. The full mode series agrees with these one-mode values to about 0.1%.

For a permitted rise of 10 mV, the sheet needs a 62.4 nm gate and the square wire 46.3 nm. Their ratio is 1.35 rather than 1.41, as the larger amplitude of the wire requires.

## When the insulator is not negligible

Let each face of the sheet carry an insulator of thickness $t$ and permittivity $\varepsilon_i$. Measure $x$ from the mid-plane. The lowest mode is
$$
\phi=e^{-z/\lambda}\times
\begin{cases}
\cos(x/\lambda), & |x|<W/2,\\
B\sin[(W/2+t-|x|)/\lambda], & W/2<|x|<W/2+t .
\end{cases}
$$
Both parts satisfy Laplace's equation, and the second vanishes at the gate. Put $\alpha=W/2\lambda$ and $\beta=t/\lambda$. Continuity of $\phi$ and of $\varepsilon\,\partial\phi/\partial x$ at the interface requires
$$
\cos\alpha=B\sin\beta,\qquad \varepsilon_s\sin\alpha=\varepsilon_iB\cos\beta .
$$
Dividing the second by the first gives $\varepsilon_s\tan\alpha=\varepsilon_i\cot\beta$, or
$$
\tan\frac{W}{2\lambda}\,\tan\frac t\lambda=\frac{\varepsilon_i}{\varepsilon_s}.
$$
For a thin insulator $\beta$ is small and $\alpha$ is close to $\pi/2$. Then $\tan\beta\simeq\beta$ and $\tan\alpha\simeq1/(\pi/2-\alpha)$, so that $\alpha+\beta\varepsilon_s/\varepsilon_i\simeq\pi/2$. Multiplying by $2\lambda/\pi$,
$$
\lambda\simeq\frac1\pi\left(W+2t\frac{\varepsilon_s}{\varepsilon_i}\right).
$$
The insulator acts as extra semiconductor thickness. It is negligible when $t\ll W$ and $t\varepsilon_s/\varepsilon_i\ll W/2$.

In a coated wire the addition rule itself becomes approximate. Try a product of two sheet modes. At the interface $x=W/2$, matching works beside the semiconductor because the permittivities there are in the ratio $\varepsilon_s:\varepsilon_i$. Further along the same plane, the side insulator meets the corner insulator. The same product matches there only if the corner permittivity $\varepsilon_c$ obeys $\varepsilon_i:\varepsilon_c=\varepsilon_s:\varepsilon_i$, that is, $\varepsilon_c=\varepsilon_i^2/\varepsilon_s$. A real corner has $\varepsilon_c=\varepsilon_i$, which fits only when $\varepsilon_i=\varepsilon_s$.

Take rough relative permittivities of 12.5 for InP, 18 for a hafnia-like insulator and 3.9 for a silica-like one, with $t=2$ nm. The coated-sheet equation, and a numerical solution for the coated square, give these scale lengths:

- hafnia-like: 7.26 nm for the sheet and 5.14 nm for the square;
- silica-like: 10.04 nm for the sheet and 7.06 nm for the square.

The value of $1/\lambda^2$ for the square differs from the sum for two coated sheets by less than 0.1% in the first case and by 0.9% in the second. The addition rule thus survives well here, provided that coated-sheet values are added. The bare formula $W/(\pi\sqrt2)$ fares worse: even the hafnia-like coating lengthens $\lambda$ by 14%. Through the exponent alone, this doubles the axis rise.

## Other limits of the model

**Soft contacts.** A real source is not an ideal equipotential plane. For degenerate electrons $n\propto E_F^{3/2}$, so a small potential change $\phi$ alters the density by $\delta n=3ne\phi/2E_F$. Poisson's equation becomes $\phi''=e\,\delta n/\varepsilon_s=\phi/\ell^2$, with
$$
\ell=\sqrt{\frac{2\varepsilon_sE_F}{3e^2n}} .
$$
For $n=5\times10^{18}$ cm$^{-3}$ and a rough mass of $0.08\,m_e$, the bulk, parabolic, zero-temperature formulas give $E_F=0.133$ eV and $\ell=3.5$ nm, comparable with $\lambda$. Confinement in the 20 nm wire raises $E_F$ to roughly 0.15–0.17 eV and changes $\ell$ by up to about 10%. Here the change is not small: matching the axial field between decay lengths $\ell$ and $\lambda$ puts about $V_s\ell/(\ell+\lambda)\simeq0.17$ V inside the source, comparable with $E_F/e$. The value of $\ell$ is therefore only a rough scale. If each contact acted as 3.5 nm of extra gated channel, the rise would be multiplied by $e^{-7/9.0}\simeq0.46$. The contacts change the amplitude; the decay length inside the channel stays the same.

**Confinement.** For hard walls, the lowest electron state has the same transverse shape as the lowest potential mode, so its energy is
$$
E_1=\frac{\hbar^2}{2m}\left(\frac{\pi^2}{W^2}+\frac{\pi^2}{H^2}\right)=\frac{\hbar^2}{2m\lambda^2}=23.5\ \text{meV},
$$
close to the thermal energy of 25.9 meV at 300 K. If source and channel have the same cross-section, it raises both equally and leaves the barrier between them unchanged. The electron does, however, feel $\phi$ averaged over its density. In each direction this average is
$$
\frac2W\int_0^W\sin^3\frac{\pi x}{W}\,dx=\frac{8}{3\pi},
$$
so the barrier falls by $(8/3\pi)^2\times6.6\simeq4.8$ meV rather than 6.6 meV for the lowest subband. At 300 K that subband holds only about 60% of the electrons at the barrier top; weighting all subbands by their populations gives about 4.4 meV.

**Tunnelling.** A semiclassical (WKB) estimate puts the current through the barrier at about 11% of the current over it. This estimate ignores the reflection of electrons whose energy lies just above the barrier, which removes a comparable amount of current. The 11% is therefore not a net increase in leakage.

**Mobile charge.** The electrons at the barrier top itself shift the potential there by at most a few microvolts (the exact figure depends on how the source electrons are described), so Laplace's equation is well justified locally in this off state. Within a few nanometres of the contacts, where the barrier is still low, electrons spill into the channel and Laplace's equation is only approximate. Like soft contacts, they alter the amplitude of the disturbance rather than its decay length farther in. With ideal contacts they lower the potential at the barrier top by some tens of microvolts, under 1% of the rise. Above threshold the channel fills with electrons, and the derivation no longer applies.

**High fields.** The peak axial field, averaged over the electron density, is 1.2 MV/cm in this model, above the rough bulk breakdown field of 0.5 MV/cm. The local field is several times larger within a nanometre or two of the drain edge of the gate, and it diverges at that edge in this idealized geometry. But the whole drop from channel to drain is at most 0.70 V, about half of the 1.34 eV gap divided by $e$. An electron starting near the barrier top does not gain enough from it to create an electron–hole pair. If all of $V_d$ fell across the 2 nm insulator, the mean field there would be 3.5 MV/cm, against a rough breakdown value of 5 MV/cm. A sharp drain edge could raise it locally.

## Beside real transistors

A width of 20 nm and a gate of 50 nm are in the rough range of research wires made from III–V semiconductors, although InP itself is a less usual channel than InGaAs. Silicon sheets in advanced gate-all-around transistors are much thinner, roughly 5 nm, and have shorter gates. Real devices also break the assumption of a negligible insulator: in this example a hafnia-like coating moves $\lambda$ from 4.5 to 5.1 nm. In thinner bodies the same insulator matters more, because its contribution $2t\varepsilon_s/\varepsilon_i$ is compared with a smaller $W$. For such a device the coated-sheet equation should supply the two scale lengths before their inverse squares are added. The sum is very accurate for the 20 nm body; in a narrow wire, where the insulator is comparable in thickness with both sides of the body, the corners make it less accurate. With $\varepsilon_s=11.7$ and $t=2$ nm, $1/\lambda^2$ departs from the sum by 0.3% (hafnia-like) to 2% (silica-like) for a 5 nm by 20 nm body, and by 3% to 9% for a 5 nm square.

## Numbers as computed

```
Square side and sheet thickness: 20 nm
Long side of rectangular wire: 30 nm
Gate length: 50 nm; temperature: 300 K
Source, drain potential above gated surface: 0.40, 0.70 V
Rough InP permittivity, mass ratio: 12.5, 0.08; gap: 1.34 eV
Scale length, 20 nm sheet: formula 6.366, grid 6.379 nm
Scale length, 30 nm sheet: formula 9.549, grid 9.554 nm
Scale length, square wire: formula 4.502, grid 4.516 nm
Scale length, 30x20 nm wire: formula 5.297, grid 5.317 nm
Inverse square, 20 nm sheet: 0.02467 nm^-2
Inverse square, 30 nm sheet: 0.01097 nm^-2
Inverse square, 30x20 nm wire: 0.03564 nm^-2
Sheet/square scale-length ratio on grid: 1.4126 (no unit)
Wire inverse square / sum for sheets, grid: 0.9957 (no unit)
Lowest-mode amplitude, sheet and wire: 1.2732, 1.6211 (no unit)
Axis rise, sheet: one mode 26.55, series 26.53, grid 26.71 mV
Axis rise, square: one mode 6.65, series 6.64, grid 6.74 mV
Allowed axis rise: 10 mV
Gate length needed, sheet: 62.4 nm
Gate length needed, square wire: 46.3 nm
Needed-length ratio, sheet/square: 1.348 (no unit)
Insulator thickness: 2.0 nm
Rough permittivity, hafnia-like and silica-like: 18.0, 3.9
Thin-coating check at 0.5 nm: rule 6.587, exact root 6.587 nm
Hafnia-coated scale length: sheet 7.262, square 5.137 nm
Silica-coated scale length: sheet 10.037, square 7.064 nm
Increase of square scale length by hafnia: 14.1 %
Departure from addition, hafnia: -0.06 %
Departure from addition, silica: 0.94 %
Axis-rise factor from hafnia, exponent only: 1.99 (no unit)
Transverse confinement energy: 23.5 meV
Thermal energy: 25.85 meV
Source electron density: 5.0e+18 cm^-3
Source Fermi energy above bulk band edge: 0.133 eV
Source Fermi energy above lowest subband: 0.110 eV
Source screening length: 3.50 nm
Subband barrier above source subband: 0.3952 eV
WKB tunnelling / over-barrier current: 10.9 %
Channel electron line density: 3.47e+01 cm^-1
Potential shift from channel electrons: 0.369 microvolt
Peak axial field, subband average: 1.18 MV/cm
Rough bulk InP breakdown field: 0.5 MV/cm
Upper estimate of insulator field: 3.50 MV/cm
Rough hafnia breakdown field: 5.0 MV/cm
Largest channel-to-drain drop / gap: 0.52 (no unit)
```
